# Quaternion treatment of the composite inversion pulse 90x 180y 90x: test program

```python
"""Inversion of z magnetisation by 90x 180y 90x and by a plain 180x pulse.

Result under test: if every flip angle is scaled by 1 + eps, and
delta = pi*eps/2, the inversion error E = 1 + Mz (unit magnetisation) is
    plain 180x        E = 2 sin(delta)**2   (second order)
    90x 180y 90x      E = 2 sin(delta)**4   (fourth order)
Rotations are active and right-handed; quaternions are (q0, q1, q2, q3) with
ij = k; theta = pi/2 + delta is the actual angle of a nominal 90 degree pulse.
The independent road is the Bloch equation dM/dt = omega x M, solved by
matrix exponentials of the cross-product generator and by an ODE solver.
"""
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

X_AXIS = np.array([1.0, 0.0, 0.0])
Y_AXIS = np.array([0.0, 1.0, 0.0])
Z_AXIS = np.array([0.0, 0.0, 1.0])


def hamilton(a, b):
    """Quaternion product a b from the multiplication table of i, j, k."""
    return (a[0]*b[0] - a[1]*b[1] - a[2]*b[2] - a[3]*b[3],
            a[0]*b[1] + a[1]*b[0] + a[2]*b[3] - a[3]*b[2],
            a[0]*b[2] - a[1]*b[3] + a[2]*b[0] + a[3]*b[1],
            a[0]*b[3] + a[1]*b[2] - a[2]*b[1] + a[3]*b[0])


def conjugate(q):
    return (q[0], -q[1], -q[2], -q[3])


def quaternion(axis, angle):
    return (np.cos(angle/2), *(np.sin(angle/2)*axis))


def bloch_rotation(axis, angle):
    """Rotation matrix from the generator v -> axis x v."""
    generator = np.column_stack([np.cross(axis, e) for e in np.eye(3)])
    return expm(angle*generator)


def composite_rotation(delta, mu=None, eta=0.0):
    """Outer misset delta, middle misset mu, middle phase 90 deg + eta."""
    mu = 2*delta if mu is None else mu
    phase = np.pi/2 + eta
    middle_axis = np.array([np.cos(phase), np.sin(phase), 0.0])
    outer = bloch_rotation(X_AXIS, np.pi/2 + delta)
    return outer @ bloch_rotation(middle_axis, np.pi + mu) @ outer


def error_plain(eps):
    return 1 + (bloch_rotation(X_AXIS, np.pi*(1 + eps)) @ Z_AXIS)[2]


def error_composite(eps):
    return 1 + (composite_rotation(np.pi*eps/2) @ Z_AXIS)[2]


# Quaternion rotation and ordering agree with the Bloch generator.
first_axis = np.array([0.6, 0.0, 0.8])
second_axis = np.array([0.0, 0.8, -0.6])
q_pair = hamilton(quaternion(second_axis, 1.1), quaternion(first_axis, 0.7))
R_pair = bloch_rotation(second_axis, 1.1) @ bloch_rotation(first_axis, 0.7)
for v in np.eye(3):
    turned = hamilton(hamilton(q_pair, (0.0, *v)), conjugate(q_pair))
    assert np.allclose(turned, (0.0, *(R_pair @ v)), atol=1e-12)

# Image of z under a general unit quaternion, from the definition q k q*.
q0, q1, q2, q3 = sp.symbols("q0:4", real=True)
q_general = (q0, q1, q2, q3)
image = hamilton(hamilton(q_general, (0, 0, 0, 1)), conjugate(q_general))
norm_squared = q0**2 + q1**2 + q2**2 + q3**2
claimed_image = (0, 2*(q1*q3 + q0*q2), 2*(q2*q3 - q0*q1),
                 2*(q0**2 + q3**2) - norm_squared)
assert all(sp.expand(a - b) == 0 for a, b in zip(image, claimed_image))

# Symbolic products of the pulse quaternions.
theta = sp.symbols("theta", real=True)
qx = (sp.cos(theta/2), sp.sin(theta/2), 0, 0)
qy = (sp.cos(theta), 0, sp.sin(theta), 0)
q_j = (0, 0, 1, 0)
sandwich = hamilton(hamilton(qx, q_j), qx)
assert all(sp.simplify(a - b) == 0 for a, b in zip(sandwich, q_j))
product = hamilton(hamilton(qx, qy), qx)
claimed = (sp.cos(theta)**2, sp.sin(theta)*sp.cos(theta), sp.sin(theta), 0)
assert all(sp.simplify(a - b) == 0 for a, b in zip(product, claimed))

# Closed forms against Bloch rotations, including large missets.
for d in (-0.6, -0.157, 0.08, 0.35, 0.9):
    s, c = np.sin(d), np.cos(d)
    R = composite_rotation(d)
    assert abs(error_plain(2*d/np.pi) - 2*s**2) < 1e-12
    assert np.allclose(R @ Z_AXIS, [2*s**2*c, 2*s**3*c, -1 + 2*s**4],
                       atol=1e-12)
    assert abs((R @ X_AXIS)[1] + 2*s*c**2) < 1e-12
    for mu in (0.0, -0.4, 0.7):
        E = 1 + (composite_rotation(d, mu) @ Z_AXIS)[2]
        assert abs(E - 2*s**2*np.sin(mu/2)**2) < 1e-12
    for eta in (-0.2, 0.05, 0.5):
        E = 1 + (composite_rotation(d, eta=eta) @ Z_AXIS)[2]
        assert abs(E - 2*(s**2 + np.sin(eta)*c**2)**2) < 1e-12
for eta in (-0.2, 0.05, 0.5):
    E = 1 + (composite_rotation(0.0, eta=eta) @ Z_AXIS)[2]
    assert abs(E - 2*np.sin(eta)**2) < 1e-12

# Orders and leading coefficients from the Bloch result alone.
order_plain = np.log2(error_plain(0.02)/error_plain(0.01))
order_composite = np.log2(error_composite(0.02)/error_composite(0.01))
coefficient_plain = error_plain(0.01)/0.01**2
coefficient_composite = error_composite(0.01)/0.01**4
assert abs(order_plain - 2) < 2e-3 and abs(order_composite - 4) < 2e-3
# Next-order terms change the coefficients by less than 0.1 per cent here.
assert abs(coefficient_plain/(np.pi**2/2) - 1) < 1e-3
assert abs(coefficient_composite/(np.pi**4/8) - 1) < 1e-3

# Worked example: integrate the Bloch equation in time.
nominal_khz = 25.0
eps = -0.10
actual_khz = nominal_khz*(1 + eps)
t90_us = 1e3/(4*nominal_khz)
delta = np.pi*eps/2


def evolve(M, axis, duration_us):
    omega = 2*np.pi*actual_khz*1e-3*axis
    solution = solve_ivp(lambda t, m: np.cross(omega, m), (0, duration_us), M,
                         method="DOP853", rtol=1e-11, atol=1e-13)
    assert solution.success
    return solution.y[:, -1]


after_1 = evolve(Z_AXIS, X_AXIS, t90_us)
after_2 = evolve(after_1, Y_AXIS, 2*t90_us)
after_3 = evolve(after_2, X_AXIS, t90_us)
plain_final = evolve(Z_AXIS, X_AXIS, 2*t90_us)
s, c = np.sin(delta), np.cos(delta)
assert np.allclose(after_1, [0, -c, -s], atol=1e-8)
assert np.allclose(after_2, [s*np.sin(2*delta), -c, s*np.cos(2*delta)],
                   atol=1e-8)
assert abs(after_3[2] - (-1 + 2*s**4)) < 1e-8
assert abs(plain_final[2] - (-1 + 2*s**2)) < 1e-8

# Net angle and axis, read from the Bloch rotation matrix.
R = composite_rotation(delta)
net_angle = np.arccos((np.trace(R) - 1)/2)
net_axis = np.array([R[2, 1] - R[1, 2], R[0, 2] - R[2, 0],
                     R[1, 0] - R[0, 1]])/(2*np.sin(net_angle))
assert abs(np.cos(net_angle/2) - s**2) < 1e-10
assert abs(net_axis[2]) < 1e-10
assert abs(net_axis[0]/net_axis[1] + s) < 1e-10
axis_tilt = np.arctan2(net_axis[0], net_axis[1])

# Misset tolerated for a given inversion error, by root finding.
allowed = 0.01
limit_plain = brentq(lambda e: error_plain(e) - allowed, 1e-3, 0.5)
limit_composite = brentq(lambda e: error_composite(e) - allowed, 1e-3, 0.5)
assert abs(np.sin(np.pi*limit_plain/2) - (allowed/2)**0.5) < 1e-8
assert abs(np.sin(np.pi*limit_composite/2) - (allowed/2)**0.25) < 1e-8

phase_error = np.radians(3.0)
error_phase = 1 + (composite_rotation(delta, eta=phase_error) @ Z_AXIS)[2]
error_phase_only = 1 + (composite_rotation(0.0, eta=phase_error) @ Z_AXIS)[2]
q_net = [float(sp.N(x.subs(theta, np.pi/2 + delta))) for x in product[:3]]


def show(label, vector):
    print(label, " ".join(f"{x + 0.0:.6f}" for x in np.round(vector, 6)))


print(f"nominal nutation frequency: {nominal_khz:.1f} kHz")
print(f"actual nutation frequency: {actual_khz:.1f} kHz")
print(f"pulse lengths: {t90_us:.1f}, {2*t90_us:.1f}, {t90_us:.1f} us")
print(f"fractional misset eps: {eps:.2f}")
print(f"delta: {np.degrees(delta):.2f} deg = {delta:.6f} rad")
print(f"actual angles: {90*(1+eps):.1f} and {180*(1+eps):.1f} deg")
show("net quaternion q0 q1 q2 (no unit):", q_net)
show("M after first pulse (M0):", after_1)
show("M after second pulse (M0):", after_2)
show("M after third pulse (M0):", after_3)
show("M after plain 180x (M0):", plain_final)
print(f"E plain: {1 + plain_final[2]:.6f} M0")
print(f"E composite: {1 + after_3[2]:.6f} M0")
print(f"ratio E plain / E composite: {(1+plain_final[2])/(1+after_3[2]):.2f}")
print(f"leading-term E plain: {np.pi**2*eps**2/2:.6f} M0")
print(f"leading-term E composite: {np.pi**4*eps**4/8:.6f} M0")
print(f"transverse M plain: {np.hypot(*plain_final[:2]):.6f} M0")
print(f"transverse M composite: {np.hypot(*after_3[:2]):.6f} M0")
print(f"net rotation angle: {np.degrees(net_angle):.3f} deg")
print(f"net axis tilt from y towards x: {np.degrees(axis_tilt):.3f} deg")
print(f"My from initial +x, composite: {(R @ X_AXIS)[1]:.6f} M0")
print(f"numerical order plain: {order_plain:.4f}")
print(f"numerical order composite: {order_composite:.4f}")
print(f"E/eps^2 plain at eps=0.01: {coefficient_plain:.4f} M0")
print(f"pi^2/2: {np.pi**2/2:.4f}")
print(f"E/eps^4 composite at eps=0.01: {coefficient_composite:.4f} M0")
print(f"pi^4/8: {np.pi**4/8:.4f}")
print("table: |eps|, E plain (M0), E composite (M0)")
for e in (0.02, 0.05, 0.10, 0.20, 0.30):
    assert abs(error_composite(e) - error_composite(-e)) < 1e-12
    assert abs(error_plain(e) - error_plain(-e)) < 1e-12
    print(f"  {e:.2f}  {error_plain(e):.3e}  {error_composite(e):.3e}")
print(f"allowed E: {allowed:.2f} M0")
print(f"largest |eps| plain: {100*limit_plain:.2f} percent")
print(f"largest |eps| composite: {100*limit_composite:.2f} percent")
print(f"middle-pulse phase error: {np.degrees(phase_error):.1f} deg")
print(f"E composite, phase error and misset: {error_phase:.6f} M0")
print(f"E composite, phase error only: {error_phase_only:.6f} M0")
print("no test failed")
```

Output:

```
nominal nutation frequency: 25.0 kHz
actual nutation frequency: 22.5 kHz
pulse lengths: 10.0, 20.0, 10.0 us
fractional misset eps: -0.10
delta: -9.00 deg = -0.157080 rad
actual angles: 81.0 and 162.0 deg
net quaternion q0 q1 q2 (no unit): 0.024472 0.154508 0.987688
M after first pulse (M0): 0.000000 -0.987688 0.156434
M after second pulse (M0): 0.048341 -0.987688 -0.148778
M after third pulse (M0): 0.048341 -0.007562 -0.998802
M after plain 180x (M0): 0.000000 -0.309017 -0.951057
E plain: 0.048943 M0
E composite: 0.001198 M0
ratio E plain / E composite: 40.86
leading-term E plain: 0.049348 M0
leading-term E composite: 0.001218 M0
transverse M plain: 0.309017 M0
transverse M composite: 0.048929 M0
net rotation angle: 177.195 deg
net axis tilt from y towards x: 8.891 deg
My from initial +x, composite: 0.305212 M0
numerical order plain: 1.9996
numerical order composite: 3.9993
E/eps^2 plain at eps=0.01: 4.9344 M0
pi^2/2: 4.9348
E/eps^4 composite at eps=0.01: 12.1741 M0
pi^4/8: 12.1761
table: |eps|, E plain (M0), E composite (M0)
  0.02  1.973e-03  1.947e-06
  0.05  1.231e-02  7.579e-05
  0.10  4.894e-02  1.198e-03
  0.20  1.910e-01  1.824e-02
  0.30  4.122e-01  8.496e-02
allowed E: 0.01 M0
largest |eps| plain: 4.51 percent
largest |eps| composite: 17.13 percent
middle-pulse phase error: 3.0 deg
E composite, phase error and misset: 0.011409 M0
E composite, phase error only: 0.005478 M0
no test failed
```
